Zeeman-tuned parity crossing in BaF and its Stark-interference asymmetry

**Question**

I am trying to understand how a magnetic level crossing in BaF can reveal a parity-violating coupling. The idea is to bring an N = 0 level and an N = 1 level together near 0.46 T, apply an electric field, and look for a change in the transferred population when that field is reversed. I am stuck in three places.

First, which levels cross, and how do spin-rotation and hyperfine terms move the crossing? Second, the levels have opposite electron spin, but an electric field does not act on spin, so how can it couple them? Third, the parity-violating matrix element is imaginary and the Stark element is real. Then |dE + iW|² = d²E² + W² has no cross term. Where does the interference come from, and how large is the asymmetry?

**Answer**

You are right that there is no cross term when the electric field is constant. A field that is odd about the middle of the molecule's path, used slightly off the crossing, supplies the missing quarter-cycle of phase. The levels come first, then the two couplings, then the passage through the field.

**The model**

Take 138Ba19F in its ²Σ⁺ ground vibronic state. This barium nucleus has no spin; fluorine has I = 1/2. Let n be the unit vector along the dipole moment, and let both fields lie along the beam axis z. In frequency units,

H/h = B N² + γ N·S + b I·S + c (I·n)(S·n) + Z S_z − (D/h) E n_z + K (n×S)·I/I,

Z = gμ_B B0/h.

Here B is the rotational constant, B0 the magnetic field and g > 0 the free-electron value. The K term is even under time reversal, since S and I both change sign, and odd under parity, since n alone changes sign. Centrifugal distortion, g anisotropy and rotational Zeeman terms are left out. Of these, g anisotropy is not small at 0.46 T; its effect on the crossing and on the Stark element is stated where those are computed. The nuclear Zeeman shift is nearly the same in the two levels used and is left out too.

M = m_N + m_S + m_I is conserved. With the order |N, m_N, m_S, m_I>, the M = 1 levels of interest are

a ≈ |0, 0, ↑, ↑>, b ≈ |1, 1, ↓, ↑>.

Their parities are (−1)^N, so without E and K they cross.

**Where they cross**

First keep the diagonal energies. The needed averages are <n_z²> = 1/3 in |0,0> and 1/5 in |1,1>. Since S_zI_z is +1/4 in a and −1/4 in b,

E_a/h = Z/2 + b/4 + c/12,

E_b/h = 2B − Z/2 − γ/2 − b/4 − c/20.

Setting these equal gives Z = X, with

X = 2B − γ/2 − b/2 − 2c/15.

Next come the spin flips. Write n_± = n_x ± i n_y. Level b couples to two N = 1 states with electron spin up.

For |1,0,↑,↑>, the term γN_−S_+/2 gives γ/√2, because <1,0|N_−|1,1> = √2. The c term contributes c n_z n_−/4, and <1,0|n_z n_−|1,1> = −√2/5. The sum is

γ/√2 − √2c/20 = (γ − c/10)/√2.

For |1,1,↑,↓>, the term bS_+I_−/2 gives b/2. The c term gives c<n_−n_+>/4 = c/5, since <sin²θ> = 4/5 in |1,1>. The sum is b/2 + c/5.

At the crossing both states lie about 2B above b. They push b down by

σ = [(γ − c/10)²/2 + (b/2 + c/5)²]/(2B).

Lowering b lowers the required Zeeman splitting, so to second order

gμ_B B0/h = X − σ.

Terms of order c²/B from other rotational levels are neglected, as are third-order terms.

I use rough, rounded BaF parameters: B = 6.5 GHz, γ = 80 MHz, b = 60 MHz, c = 10 MHz and D = 3.2 debye. Then

X = 13 − 0.040 − 0.030 − 0.0013 = 12.9287 GHz,

σ = (79²/2 + 32²)/13000 = 0.319 MHz.

Dividing by gμ_B/h = 28.025 GHz/T gives B0 = 0.46132 T, and diagonalization agrees at this precision. The estimate 2B alone would give 0.46387 T. These digits compare methods, not the model with nature: a change of 0.05 GHz in B moves the field by 2 × 0.05/28.025 = 0.0036 T. The omitted anisotropic Zeeman term g_l μ_B B0(S_z − n_z S·n), with the estimate g_l ≈ −γ/(2B), raises the required Z by about (1/3 + 2/5)γ/2 = 29 MHz, or 0.0010 T. That is as large as b/2 and about 90 times σ. The rotational Zeeman term, for a rotational g factor near −0.05, is about half of σ. For the molecule, the result is 0.46 T (4600 gauss).

**How an electric field couples opposite spins**

The operator n_z conserves all spin projections, so it cannot connect the two main components. It acts through the small admixtures. Perturbation theory gives

b ≈ |1,1,↓,↑> + ε|1,0,↑,↑>, ε = −(γ − c/10)/(2√2 B).

Level a also acquires a little |2,1,↓,↑> through the c term. The coupling is (c/4)<2,1|n_z n_+|0,0> = −(c/4)√(2/15), and the energy gap is 6B − Z ≈ 4B. The amplitude is therefore

η = +c√(2/15)/(16B).

Other admixtures do not contribute at this order. With <1,0|n_z|0,0> = 1/√3 and <1,1|n_z|2,1> = 1/√5,

<b|n_z|a> = ε/√3 + η/√5
= −(γ − c/10)/(2√6 B) + (c/20)/(2√6 B)
= −(γ − 3c/20)/(2√6 B).

The Stark energy carries another minus sign. Define the angular-frequency coupling by H_ba/ħ = dE + iW. Then

d/2π = (D/h)(γ − 3c/20)/(2√6 B).

For these parameters D/h = 1610.9 kHz/(V/cm), so

d/2π = 1610.9 × 78.5/(2√6 × 6500) = 3.97 kHz/(V/cm).

In this model, with an isotropic g factor, d would vanish without spin-rotation and hyperfine mixing. In the molecule the anisotropic Zeeman term also mixes the spins. Its part −g_l μ_B B0 n_z(S·n) has the same form as the c term for m_I = +1/2, which is (c/2) n_z(S·n). With g_l ≈ −γ/(2B) and μ_B B0 ≈ B it replaces c by c + γ in the formula for d, which lowers d/2π by 15 percent, to about 3.36 kHz/(V/cm). The numbers below use the model value 3.97. As a separate check, a constant field of 0.20 V/cm opens an avoided gap of 1588 Hz in the diagonalization, which matches 2dE/2π.

**The parity-violating element and its phase**

Both main components have m_I = +1/2, so (n×S)·I/I reduces to (n×S)_z. Expanding the products confirms that

(n×S)_z = n_xS_y − n_yS_x = (i/2)(n_+S_− − n_−S_+).

The first term takes a to b. Using <1,1|n_+|0,0> = −√(2/3),

iW/2π = K(i/2)(−√(2/3)) = −iK/√6,

W/2π = −K/√6.

The phase is not an accident of this estimate. In the standard angular-momentum basis, x and z components are real matrices and y components are imaginary. Every scalar product of two vectors has zero or two y factors in each term, so it is real. Each term of (n×S)·I has one y factor, so it is imaginary. Hence d is real and W enters as iW, even with dressed levels. Changing the phase of a or b turns both elements together and keeps the 90° between them.

By contrast, S·n, which is odd under both parity and time reversal, has a real element. In the passage below it acts like a constant electric field.

I take K = 1 Hz as an assumed test size, not a prediction for fluorine. The leading formula gives W/2π = −0.4082 Hz; diagonalization gives −0.4093 Hz. The difference comes mainly from |1,1,↑,↓> in b, whose amplitude is −(b/2 + c/5)/(2B). The nuclear-flip part of the operator is (n×S)_+I_−, with

(n×S)_+ = −i n_+S_z + i n_zS_+.

Its element from a to this state is +i/√6, so the admixture multiplies W by 1 + (b/2 + c/5)/(2B) = 1.0025, which accounts for nearly all of the difference.

**One passage through a static field pattern**

Let the laboratory field be E0 sin(2πz/L). It is static, but a molecule moving at speed v sees E0 sin ωt, with

ω = 2πv/L, T = L/v, ωT = 2π.

Let Δ = (E_b − E_a)/ħ. The molecule starts in a, and Δ is constant during the passage. I assume that the uniform magnetic region coincides with this one period and has edges that the molecule crosses in a time much shorter than both T and 1/|Δ|. With slow edges the molecule could enter with a parity admixture already formed, and the result would change.

For small transfer, put c_a = 1. In the interaction picture,

c_b = −i ∫₀ᵀ (dE0 sin ωt + iW) e^{iΔt} dt.

Write the sine as two exponentials. Since e^{±iωT} = 1,

∫₀ᵀ sin ωt e^{iΔt} dt
= [(e^{iΔT} − 1)/(2i·i)] [1/(Δ+ω) − 1/(Δ−ω)]
= ω(1 − e^{iΔT})/(ω² − Δ²).

The constant coupling gives

iW ∫₀ᵀ e^{iΔt} dt = iW(e^{iΔT} − 1)/(iΔ) = −(W/Δ)(1 − e^{iΔT}).

The factor i in the coupling has been cancelled by the i from integrating a constant. The sine, odd about the middle of the passage, supplies no such extra i relative to the common factor. With

x = W/Δ, y = dE0 ω/(ω² − Δ²),

the amplitude is

c_b = −i(1 − e^{iΔT})(y − x).

Both terms in the last bracket are real, so they interfere. The transfer probability is

S(+E0) = 4 sin²(ΔT/2)(y − x)².

Reversing the field changes y to −y, and S(−E0) contains (y + x)². Therefore

A = [S(+E0) − S(−E0)]/[S(+E0) + S(−E0)]
= [(y − x)² − (y + x)²]/[(y − x)² + (y + x)²]
= −2xy/(x² + y²).

When |x| ≪ |y|,

A ≈ −2x/y = −2(W/Δ)(ω² − Δ²)/(ω dE0).

The sign changes when the magnetic field is moved across the crossing.

**Numbers for one setting**

Take v = 600 m/s and L = 6 cm, so T = 100 μs and ω/2π = 10 kHz. Choose E0 = 0.20 V/cm and Δ/2π = 1 kHz. This detuning corresponds to lowering B0 by 35.7 nT from the crossing, less than one part in 10⁷ of B0, which shows the field uniformity required.

In frequencies instead of angular frequencies,

x = −0.40825/1000 = −4.08 × 10⁻⁴,

y = 3971 × 0.20 × 10000/(10000² − 1000²) = 0.0802.

The common factor is 4 sin²(0.314) = 0.382, so the two transfer probabilities are

S(+E0) = 0.382(y − x)² = 2.48 × 10⁻³,

S(−E0) = 0.382(y + x)² = 2.43 × 10⁻³.

Thus A = 2(4.08 × 10⁻⁴)/0.0802 = 0.0102. Propagation of the M = 1 states with N up to 3 gives 0.0101, or 1.0 percent. On the other side of the crossing it gives −0.0101. These are values for the isotropic-g model; with the smaller d that g anisotropy produces, the asymmetry is about 0.012.

The fifth decimals differ slightly: 0.01011 and −0.01013. The quadratic Stark shift accounts for this. Level a is pushed down by N = 1 and level b by N = 2, so the detuning changes by

(DE/h)²[1/(6B) − 1/(20B)].

At the peak field this is 1.9 Hz, and its average over the sine squared is 0.9 Hz. It increases |Δ| on one side and decreases it on the other, by about 0.1 percent each. Since A varies nearly as 1/Δ here, the two magnitudes should differ by about 0.2 percent, as they do.

**What happens in a stronger field**

The first-order result requires small y. For |Δ|T ≪ 1 and |W|T ≪ 1, the electric field can be treated without expansion. In the two-level space, apart from a common energy,

H/ħ = dE(t)σ_x + Wσ_y − (Δ/2)σ_z.

The field alone produces the rotation exp(−iθσ_x), with

θ(t) = q(1 − cos ωt), q = dE0/ω.

It returns to the identity after one period. In the frame of this rotation,

σ_y → σ_y cos 2θ − σ_z sin 2θ,
σ_z → σ_z cos 2θ + σ_y sin 2θ.

Only σ_y transfers population at first order in W and Δ. Its ba element is i, so

c_b = ∫₀ᵀ [W cos 2θ − (Δ/2) sin 2θ] dt
= T J₀(2q)[W cos 2q − (Δ/2) sin 2q].

The Bessel function J₀ comes from averaging cos(2q cos ωt); the average of sin(2q cos ωt) is zero. When the Stark term dominates,

A ≈ −4W/(Δ tan 2q)
≈ −(2W/(Δq))(1 − 4q²/3).

With q = 0.0794 the last factor predicts a reduction of 0.84 percent. The two-level propagation finds 0.85 percent relative to the weak-field formula, and 0.21 percent at half the field. The agreement is close although ΔT = 0.63 is not very small. As the field is raised from the working value, the count rate at first grows while the fractional asymmetry falls. In this approximation the asymmetry reaches zero at 2q = π/2 and then changes sign.

**A large asymmetry is not the same as a precise measurement**

In the weak-field result |A| reaches 1 when |x| = |y|. With these settings that happens about 5 Hz from the crossing, where the transfer is only of order 10⁻⁷. The weak-field asymmetry vanishes at |Δ| = ω, where the parity-violating integral is zero. It also vanishes at Δ = 0, where the Stark integral over a full period is zero, leaving S = W²T². This second zero is delicate: in the molecule the quadratic Stark shift found above moves it to Δ/2π ≈ −0.9 Hz. At the field-free crossing itself the asymmetry is then still about 0.35 for these settings.

Suppose M₀ molecules are used in total, half for each field sign, with perfect detection and no background. For |x| ≪ |y| and small S, the total count is M₀S, with S ≈ 4 sin²(ΔT/2)y². Counting noise gives σ_A = 1/√(M₀S). Since |W| = |A||Δ||y|/2,

σ_W = |Δ|/(4|sin(ΔT/2)|√M₀).

The field strength has cancelled. For ΔT → 0 this tends to 1/(2T√M₀), so a longer interaction time helps. At the chosen setting σ_W/2π = 809 Hz/√M₀. Resolving 0.41 Hz at one standard deviation takes about 4 × 10⁶ molecules under these ideal conditions.

**Can a stray electric field imitate the signal?**

Add a constant field E_s. Its integral is

dE_s ∫₀ᵀ e^{iΔt} dt = i(dE_s/Δ)(1 − e^{iΔT}).

With z_s = dE_s/Δ, the amplitude contains y − x + iz_s, and

S(±E0) = 4 sin²(ΔT/2)[(±y − x)² + z_s²],

A = −2xy/(x² + y² + z_s²).

The stray field adds counts without producing a first-order asymmetry of its own. For E_s = 0.01 V/cm, z_s = 0.0397 and the predicted A falls from 0.0102 to 0.0082. Propagation gives 0.0081.

Within two levels there is a stronger statement, not limited to weak fields. Set W = 0. The Hamiltonian is then real and symmetric. Because sin ω(T − t) = −sin ωt, reversing E0 is equivalent to running the same Hamiltonian backwards in time order:

H(t; −E0) = H(T − t; E0).

Divide the evolution into short factors exp(−iHδt/ħ). Each factor is symmetric, and transposing their product reverses its order. Hence

U(−E0) = U(E0)^T, |U_ba(−E0)|² = |U_ab(E0)|².

For a 2 × 2 unitary matrix, |U_ab|² = 1 − |U_aa|² = |U_ba|². The two transfer probabilities are therefore equal and A = 0, even with a constant stray field. The two-level propagation at 5 V/cm gives zero to rounding accuracy. With more levels, leakage weakens the last equality, but at the working field the asymmetry found with K = 0 and the stray field present is below 10⁻⁹.

The proof needs the applied field to be odd about the midpoint, and the detuning and stray field to be even about it. A magnetic gradient along the path breaks that condition, so a gradient combined with a stray electric field is no longer excluded by this argument. The false asymmetry from this combination is itself odd in Δ, like the signal. With K = 0, E_s = 0.01 V/cm and a detuning that changes linearly by 100 Hz (3.6 nT) along the path, it is about ±4 × 10⁻⁴ at Δ/2π = ±1 kHz. Measuring on both sides of the crossing therefore does not replace control of the two fields.

The numerical output below gives the values to more digits.

Values computed for the example and the checks

```
rotational constant B/h: 6.5 GHz
spin-rotation constant: 80 MHz
hyperfine constant b: 60 MHz
hyperfine constant c: 10 MHz
dipole moment: 3.2 debye
dipole moment over h: 1610.9 kHz/(V/cm)
assumed PV strength K: 1.0 Hz
Zeeman factor g muB/h: 28.0250 GHz/T
crossing, 2B only: 0.463872 T
X with first-order terms: 12.928667 GHz
crossing, first order: 0.461327 T
second-order lowering: 0.3188 MHz
crossing, second order: 0.4613156 T
crossing, diagonalization: 0.4613156 T
crossing, diagonalization: 4613.16 gauss
Stark element d/2pi, formula: 3971.2 Hz/(V/cm)
Stark element d/2pi, diagonalization: 3971.0 Hz/(V/cm)
PV element W/2pi, formula: -0.40825 Hz
PV element W/2pi, diagonalization: -0.40929 Hz
S.n element, real part: -0.40950 (no unit)
avoided gap in constant field E0: 1588.41 Hz
beam speed: 600 m/s
field period length: 6.0 cm
transit time: 100.0 microseconds
field frequency omega/2pi: 10.0 kHz
field amplitude E0: 0.20 V/cm
detuning Delta/2pi: 1.0 kHz
magnetic offset below crossing: 35.68 nT
x = W/Delta: -4.0825e-04 (no unit)
y, Stark amplitude: 0.08023 (no unit)
transfer S(+E0), formula: 2.4835e-03 (no unit)
transfer S(-E0), formula: 2.4335e-03 (no unit)
transfer S(+E0), propagation: 2.4357e-03 (no unit)
transfer S(-E0), propagation: 2.3870e-03 (no unit)
asymmetry, formula: 0.01018 (no unit)
asymmetry, propagation: 0.01011 (no unit)
asymmetry, propagation: 1.011 percent
asymmetry at -Delta, propagation: -0.01013 (no unit)
stray field: 0.01 V/cm
z_s, stray amplitude: 0.03971 (no unit)
asymmetry with stray, formula: 0.00817 (no unit)
asymmetry with stray, propagation: 0.00809 (no unit)
asymmetry with stray and K=0: -5.6e-10 (no unit)
formula error at E0, two-level: -0.853 percent
formula error at E0/2, two-level: -0.214 percent
strong test field: 5.0 V/cm
strong-field asymmetry, W=0: -3.6e-15 (no unit)
```
